Appendix A. Nuclear forces with a position-dependent overlap: a two-plane-wave model

A.1 The general statement

Consider real orbitals ψ_k with fixed occupations f_k > 0, expanded in a finite basis that does not move with the nuclei, such as plane waves in a fixed cell. Every operator is restricted to the span of this basis, and potentials are potential energies of an electron. Nucleus I, of mass M_I at R_I, carries a local potential, real projectors β_i and augmentation functions Q_ij = Q_ji, all of which translate rigidly with it. Sums over i and j run over the pairs of projectors on the same nucleus, for all nuclei. The projector occupations, the density and the overlap operator are

ρ_ij = Σ_k f_k ⟨ψ_k|β_i⟩⟨β_j|ψ_k⟩,
n(r) = Σ_k f_k ψ_k(r)² + Σ_ij ρ_ij Q_ij(r),
S = 1 + Σ_ij q_ij |β_i⟩⟨β_j|, with q_ij = ∫ Q_ij dr.   (A1)

The constraints ⟨ψ_k|S|ψ_l⟩ = δ_kl make n integrate to Σ_k f_k. They depend on the nuclear positions through the projectors. The energy is taken to be

E = Σ_k f_k ⟨ψ_k|T|ψ_k⟩ + E_at(ρ) + ∫ V_loc n dr + E_Hxc[n] + U.   (A2)

Here T is the kinetic energy operator, U the ion–ion energy and E_Hxc the Hartree and exchange-correlation energy, taken without a core density. The one-centre energy E_at depends on the positions through ρ_ij and in no other way. It is linear in ρ_ij for ultrasoft pseudopotentials and nonlinear for projector augmented waves (PAW). In both cases we write D⁰_ij = ∂E_at/∂ρ_ij.

A variation of the orbitals changes the energy by δE = 2 Σ_k f_k ⟨δψ_k|H|ψ_k⟩, where

H = T + V_eff + Σ_ij D_ij |β_i⟩⟨β_j|,
V_eff = V_loc + δE_Hxc/δn,
D_ij = D⁰_ij + ∫ V_eff Q_ij dr.   (A3)

The screening integral in D_ij appears because n contains ρ_ij. With a fictitious orbital mass μ and a symmetric matrix of multipliers Λ_kl, the Car–Parrinello Lagrangian is

ℒ = μ Σ_k ⟨ψ̇_k|ψ̇_k⟩ + ½ Σ_I M_I Ṙ_I² − E + Σ_kl Λ_kl (⟨ψ_k|S|ψ_l⟩ − δ_kl).   (A4)

In this convention Λ includes the occupations. The equations of motion are

μ ψ̈_k = −f_k Hψ_k + Σ_l Λ_kl Sψ_l,
M_I R̈_I = F_I = −∂E/∂R_I + Σ_kl Λ_kl ⟨ψ_k|∂S/∂R_I|ψ_l⟩,   (A5)

with the partial derivatives taken at fixed orbitals. Even at fixed orbitals the density changes, by ∂n/∂R_I = Σ_ij (ρ_ij ∂Q_ij/∂R_I + Q_ij ∂ρ_ij/∂R_I), and this change enters the energy weighted by V_eff. Its second part combines with the derivative of E_at to turn D⁰_ij into D_ij. Hence F_I = −∂U/∂R_I + F_loc + F_Q + F_NL + F_S, with

F_loc = −∫ n ∂V_loc/∂R_I dr,
F_Q = −Σ_ij ρ_ij ∫ V_eff ∂Q_ij/∂R_I dr,
F_NL = −Σ_ij D_ij ∂ρ_ij/∂R_I,
F_S = Σ_kl Λ_kl ⟨ψ_k|∂S/∂R_I|ψ_l⟩.   (A6)

By (A5), the sum of E and the two kinetic terms of (A4) changes at the rate Σ_kl Λ_kl d⟨ψ_k|S|ψ_l⟩/dt, which the constraints make zero. If F_S is left out of the nuclear equation, each nucleus contributes −F_S·Ṙ_I to this rate.

For Born–Oppenheimer forces, let the orbitals follow a differentiable branch of stationary points, on which f_k Hψ_k = Σ_l Λ_kl Sψ_l. Their response adds 2 Σ_kl Λ_kl ⟨dψ_k/dR_I|S|ψ_l⟩ to dE/dR_I. Differentiating the constraints turns this sum into −F_S. Thus F_I = −dE/dR_I, now with Λ_kl = f_k ⟨ψ_l|H|ψ_k⟩.

Since Λ is symmetric, these elements vanish between orbitals of different occupation. A rotation among orbitals of equal occupation leaves E unchanged and diagonalises the rest, giving Λ_kl = f_k ε_k δ_kl and Hψ_k = ε_k Sψ_k. For such eigenstates

F_I = −∂U/∂R_I − ∫ n ∂V_loc/∂R_I dr − Σ_ij ρ_ij ∫ V_eff ∂Q_ij/∂R_I dr − Σ_k f_k Σ_ij (D_ij − ε_k q_ij) ∂[⟨ψ_k|β_i⟩⟨β_j|ψ_k⟩]/∂R_I.   (A7)

A.2 The model

We represent the intermolecular stretch of an H₂O dimer by two rigid ions on a ring of length L, one for each molecule, and the hydrogen bond by one orbital with f = 2. One ion is clamped at x = 0 and has a local potential but no projector. The other, of mass M at x = R, has a local potential, one projector and one augmentation function. We set U = 0, since it enters the force additively. All functional forms and parameters of the model are assumed, so its results are properties of the model and not of water.

The basis is the pair of real plane waves √(2/L) cos Gx and √(2/L) sin Gx, with G = 2π/L. Both have the kinetic energy t = ħ²G²/(2m_e). Two functions are the fewest that leave a normalised orbital free to move, and the fewest that can hold two orbitals. With ξ = G(x − R) and θ = 2GR, the same space is spanned by the co-moving pair

χ_c = √(2/L) cos ξ,   χ_s = √(2/L) sin ξ,

for which ∂χ_c/∂R = Gχ_s and ∂χ_s/∂R = −Gχ_c. We write ψ = aχ_c + bχ_s and give vectors and matrices in this pair. A derivative at fixed ψ then means ∂a/∂R = Gb and ∂b/∂R = −Ga.

The ingredients of (A1) and (A2) are chosen as

β = χ_c,   Q = (q + η cos 2ξ)/L,   E_at = D⁰ρ,
V_loc = −v cos 2ξ − w cos 2Gx,
E_Hxc = (KL/2) ∫ (n − n̄)² dx,   (A8)

where n̄ is the mean density on the ring. The assumed energies v, w and K are positive; v belongs to the mobile ion and w to the clamped one. One assumed number σ > 1 fixes the augmentation function through q = σ² − 1 and η = −(σ − 1)², and we abbreviate κ = 1/σ. This choice of η gives the self-consistent problem a closed-form solution, as shown in A.3.

The projector occupation is ρ = 2a², and the constraint reads σ²a² + b² = 1. The density is

n = (2/L)(1 + A cos 2ξ + B sin 2ξ),
A = (1 + η)a² − b²,   B = 2ab.   (A9)

Since 2Gx = 2ξ + θ, the integrals in (A2) give

E = 2t(a² + b²) + 2D⁰a² − vA − w(A cos θ − B sin θ) + K(A² + B²).   (A10)

The effective potential is V_eff = V_loc + KL(n − n̄) = V_c cos 2ξ + V_s sin 2ξ, with

V_c = −v − w cos θ + 2KA,   V_s = w sin θ + 2KB.

The screened coefficient is D = D⁰ + ηV_c/2. The matrices are

H_cc = t + V_c/2 + D,   H_ss = t − V_c/2,   H_cs = H_sc = V_s/2,
S_cc = σ²,   S_ss = 1,   S_cs = S_sc = 0.   (A11)

The derivative ∂S/∂R = qG(|χ_c⟩⟨χ_s| + |χ_s⟩⟨χ_c|) has zero diagonal in this pair.

A.3 The ground state in closed form

The constraint is solved by a = κ cos(φ/2) and b = sin(φ/2). Because 1 + η = 2σ − σ², the density amplitudes become

A = κ − 1 + κ cos φ,   B = κ sin φ.

The point (A, B) moves on a circle, so A² + B² = (1 − κ)² + κ² − 2κ(1 − κ) cos φ is linear in cos φ. Using a² + b² = 1 − qa² in the kinetic term, we obtain

E(φ, R) = E_c + w(1 − κ) cos θ − X cos φ − Y sin φ,   (A12)

where

X = X₀ + κw cos θ,   Y = −κw sin θ,
X₀ = κ²(qt − D⁰) + κv + 2Kκ(1 − κ),
E_c = 2t − κ²(qt − D⁰) + (1 − κ)v + K[(1 − κ)² + κ²].

Define Ω = √(X² + Y²) = √(X₀² + κ²w² + 2κwX₀ cos θ) and take Ω > 0. The minimum lies at cos φ = X/Ω and sin φ = Y/Ω, and the Born–Oppenheimer energy is

E_BO(R) = E_c + w(1 − κ) cos θ − Ω.   (A13)

Direct differentiation, which makes no use of the force formula, gives

F_BO = −dE_BO/dR = 2Gw sin θ (1 − κ − κX₀/Ω).   (A14)

Stationarity in φ is equivalent to Hψ = εSψ with H built from the density of ψ, so the minimum is self-consistent. The quadratic energy E_Hxc is counted twice in 2⟨ψ|H|ψ⟩ and once in E. The eigenvalue is therefore

ε = [E_BO + K(A² + B²)]/2.

With the potential frozen at this solution, 2⟨ψ|H|ψ⟩ depends on φ as (A12) does, but with X and Y multiplied by 1 − 2Kκ²/Ω. Its two extremes are twice the eigenvalues. Hence ε is the lower eigenvalue when Ω > 2Kκ², and the other lies Ω − 2Kκ² above it.

A.4 The four terms for an eigenstate

The derivatives needed in (A6) are

∂V_loc/∂R = −2Gv sin 2ξ,
∂Q/∂R = (2Gη/L) sin 2ξ,
∂ρ/∂R = 4Gab = 2GB,
⟨ψ|∂S/∂R|ψ⟩ = GqB.

For any normalised ψ, eigenstate or not, the four terms are then

F_loc = 2GvB,   F_Q = −2Gηa²V_s,   F_NL = −2GDB,   F_S = ΛGqB.   (A15)

For the ground state Λ = 2ε, and their sum is the model's form of (A7):

F = 2G[(v − D + εq)B − ηa²V_s].

To reduce it, multiply the first row of (H − εS)ψ = 0 by b and the second by a, and subtract. This gives

(D − εq)B = V_s(a² − b²) − V_c B.

The eigenvalue equation thus supplies the combination D − εq, with the screened D, that appears in the force. Substitution yields F = 2G[(v + V_c)B − V_s A], in which F_Q has provided the part ηa² of A. On inserting V_c and V_s, the terms in v and K cancel and leave

F = −2Gw(A sin θ + B cos θ).   (A16)

At the minimum, A sin θ + B cos θ = (κ − 1) sin θ + κ(X sin θ + Y cos θ)/Ω, and X sin θ + Y cos θ = X₀ sin θ. Therefore (A16) equals (A14) at every R: the general formula reproduces the derivative of the closed-form energy.

The clamped ion has no projector, so the force on it is its local term,

2Gw ∫ n sin 2Gx dx = 2Gw(A sin θ + B cos θ).

This is the negative of (A16), and the two forces add to zero. Without F_S the model dimer would exert the net force −F_S on itself.

Adding a constant V₀ to V_loc adds V₀S to H, qV₀ to D and V₀ to ε. It changes F_NL by −2GqBV₀ and F_S by +2GqBV₀, while F_loc and F_Q stay the same. The two terms F_NL and F_S therefore depend separately on the zero of the potential, but their sum does not. The numbers below refer to a potential of zero mean.

A.5 A state that is not an eigenstate

Release the model from rest at arbitrary φ and R, and let it obey (A5). Write F_E = F_loc + F_Q + F_NL and define

g = ⟨ψ|∂S/∂R|ψ⟩ = GqB,
N = ⟨ψ|S²|ψ⟩ = σ⁴a² + b²,
h = ⟨ψ|SH|ψ⟩.

The equations of motion are μψ̈ = −2Hψ + ΛSψ and MR̈ = F_E + Λg. With all velocities zero, the second time derivative of the constraint is 2⟨ψ̈|S|ψ⟩ + gR̈ = 0. These three equations give

Λ = (4Mh − μgF_E)/(2MN + μg²),
[M + μg²/(2N)] R̈ = F_E + 2gh/N.   (A17)

The multiplier depends on the nuclear mass and on the force, because a displacement of the ion changes the constraint.

The same acceleration can be found without a multiplier by using φ and R as coordinates. The velocity ψ̇ has the components (ȧ − GṘb, ḃ + GṘa), where ȧ and ḃ follow from ∂ψ/∂φ = (−κb, σa)/2. The kinetic part of (A4) becomes ½m₁₁φ̇² + m₁₂φ̇Ṙ + ½m₂₂Ṙ², with

m₁₁ = μκ²N/2,   m₁₂ = μGκ,   m₂₂ = M + 2μG²(a² + b²).

At rest, Lagrange's equations are m₁₁φ̈ + m₁₂R̈ = −E_φ and m₁₂φ̈ + m₂₂R̈ = −E_R. The right-hand sides contain the partial derivatives of (A12),

E_φ = X sin φ − Y cos φ,   E_R = 2Gw(A sin θ + B cos θ).

Eliminating φ̈ and using (a² + b²)N − 1 = q²B²/4, we find

[M + μg²/(2N)] R̈ = −E_R + (2Gσ/N) E_φ.   (A18)

To compare this with (A17), note that a change of R at fixed φ carries the orbital along, with ∂ψ/∂R = G(−b, a). Hence

E_R = −F_E + 4⟨∂ψ/∂R|H|ψ⟩,   E_φ = 4⟨∂ψ/∂φ|H|ψ⟩.

The constraint gives N − 1 = qσ²a² and σ² − N = qb², from which

(2Gσ/N) ∂ψ/∂φ − ∂ψ/∂R = [g/(2N)] Sψ.

The right-hand side of (A18) is therefore F_E + 2gh/N, and the two routes agree for every φ. Away from an eigenstate, the quantity that replaces 2ε in the force is the multiplier that maintains the constraint.

If the released state is the ground state, then h = εN and the right-hand side of (A17) is F_BO. In that case

MR̈ = F_BO/[1 + μg²/(2NM)],   Λ = 2ε − μgR̈/(2N).

The eigenstate force (A7) is recovered as μ/M → 0.

A.6 Two orbitals and the off-diagonal multiplier

To give Λ an off-diagonal element, put four electrons into the same model, in the orbitals ψ₁ = κχ_c and ψ₂ = χ_s with f₁ = f₂ = 2. They satisfy the constraints and span the basis, so they are stationary, with Λ_kl = 2⟨ψ_l|H|ψ_k⟩. They are not eigenstates when sin θ ≠ 0, since H_cs is then nonzero.

Summing over both orbitals gives ρ = 2κ² and n = (2/L)(2 + A cos 2ξ), with A = 2(κ − 1) and B = 0. The energy and its negative derivative are

E = 2t(1 + κ²) + 2D⁰κ² − (v + w cos θ)A + KA²,
F = −dE/dR = 4Gw(1 − κ) sin θ.   (A19)

In (A6), F_loc and F_NL now vanish because B = 0, and V_s = w sin θ. The diagonal elements ⟨ψ_k|∂S/∂R|ψ_k⟩ are zero, while ⟨ψ₁|∂S/∂R|ψ₂⟩ = κqG and Λ₁₂ = κw sin θ. The remaining terms are

F_Q = −2Gηκ²V_s = 2Gw(1 − κ)² sin θ,
F_S = 2Λ₁₂κqG = 2Gw(1 − κ²) sin θ.   (A20)

Their sum is (A19), because (1 − κ)² + (1 − κ²) = 2(1 − κ).

The whole of F_S comes from Λ₁₂ = Λ₂₁. Using (A7) with ε_k replaced by the expectation values ⟨ψ_k|H|ψ_k⟩ would lose this term and return the fraction (1 − κ)/2 of the force. The full F_S is the trace of a product of two matrices that transform alike under a rotation of the orbitals. It therefore keeps the value (A20) in the eigenstates, where Λ is diagonal and (A7) applies.

A.7 Numbers

The assumed parameters are L = 6 Å, σ = 1.5, v = 4 eV, w = 1 eV, K = 1 eV and D⁰ = −10 eV. The assumed fictitious mass is μ = 400 ħ²/E_h, with E_h the hartree, and the mobile ion has M = 18 amu. It follows that q = 1.25, η = −0.250, t = 4.18 eV and X₀ = 9.88 eV.

The force (A14) vanishes at R = L/2. The force constant there is

4G²w[κX₀/(X₀ + κw) − 1 + κ] = 1.28 eV/Å².

It is positive, so the two-electron model dimer has a stable separation of 3 Å.

We stretch the dimer to R = 3.5 Å. The ground state then has Ω = 10.23 eV, φ = −0.0565 rad and ε = −3.23 eV, and the empty level lies 9.34 eV higher. Screening changes the projector coefficient from D⁰ to D = −9.52 eV.

The table gives the forces on the mobile ion at this R, in eV/Å, with positive values pointing towards larger R. The three cases are the ground state, the state released from rest at φ = −0.3 rad, and the four-electron state. The last row is obtained without (A6): it is (A14), MR̈ from (A18), and (A19), respectively.

Term | Ground state | Released state | Four electrons
F_loc | -0.3153 | -1.6505 | 0
F_Q | 0.1839 | 0.1074 | 0.2015
F_NL | -0.7505 | -3.9255 | 0
F_S | 0.3187 | 1.6384 | 1.0077
Sum | -0.5633 | -3.8301 | 1.2092
Direct result | -0.5633 | -3.8301 | 1.2092

In the ground state, omitting F_S would give −0.882 eV/Å in place of −0.563 eV/Å. Keeping F_S but using the bare D⁰ in F_NL would give −0.601 eV/Å. For release from the ground state, the inertial correction μg²/(2NM) is 1.8 × 10⁻⁶.

In the released state of the table, (A17) gives Λ = −6.35 eV, whereas 2⟨ψ|H|ψ⟩ = −6.15 eV. Using the latter in F_S would give a force of −3.88 eV/Å in place of −3.83 eV/Å.

In the four-electron state, the off-diagonal multiplier is Λ₁₂ = 0.577 eV. It carries the fraction (1 + κ)/2 = 0.833 of the force.